# PiN plasma density with quadratic emitter recombination and finite bulk lifetime: verification in Python

```python
"""
Steady plasma in a PiN diode whose emitters recombine quadratically.

Result under test: for 0 < x < W (p+ anode at 0, n+ cathode at W)
  n(x) = [nL sinh((W-x)/L) + nR sinh(x/L)] / sinh(W/L)
with edge densities nL, nR the only positive solution of
  hp nL^2 + (D/L)(nL coth w - nR csch w) = b J / (q (1+b))
  hn nR^2 + (D/L)(nR coth w - nL csch w) =   J / (q (1+b))
Symbols: J current density, q charge, b = mu_n/mu_p, D ambipolar
diffusivity, tau bulk lifetime, L = sqrt(D tau), w = W/L,
hp, hn emitter recombination coefficients (cm^4/s) of anode and cathode.
The independent side is a numerical two-carrier boundary-value problem
(separate electron and hole currents, field eliminated pointwise).
Lengths are in cm, times in s, densities in cm^-3, currents in A/cm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
kB_eV = const.k / const.e


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---------- derived formulas ----------
def edge_pair(c, k, hp, hn, gL, gR):
    """Positive solution of the two coupled quadratic edge equations."""
    def right(x):
        g = gR + k * x
        return 2 * g / (c + np.sqrt(c * c + 4 * hn * g))
    top = 1.001 * (gL + gR) / (c - k)

    def residual(s):
        x = s * top
        return (hp * x * x + c * x - k * right(x) - gL) / gL
    x = top * brentq(residual, 0.0, 1.0, xtol=1e-16, rtol=1e-13)
    return x, right(x)


def plasma(J, W, tau, mun, mup, hp, hn, Vt):
    """Formula result: nL, nR, average density, diffusion length."""
    D = 2 * Vt * mun * mup / (mun + mup)
    L = np.sqrt(D * tau)
    w = W / L
    gL = J / q * mun / (mun + mup)
    gR = J / q * mup / (mun + mup)
    nL, nR = edge_pair(D / L / np.tanh(w), D / L / np.sinh(w),
                       hp, hn, gL, gR)
    return nL, nR, (nL + nR) * np.tanh(w / 2) / w, L


def profile(x, W, L, nL, nR):
    return (nL * np.sinh((W - x) / L) + nR * np.sinh(x / L)) / np.sinh(W / L)


def emitter_coefficient(maj, mob, life, width, gap, Vt):
    D = mob * Vt
    Le = np.sqrt(D * life)
    return D / (Le * np.tanh(width / Le)) * np.exp(gap / Vt) / maj


# ---------- independent numerical solution ----------
Z = np.linspace(0.0, 1.0, 4001)


def two_carrier(J, W, tau, mun, mup, hp, hn, Vt, ND=0.0, B=0.0, C=0.0):
    """Return nL, nR, mean, hole density and electron-current fraction."""
    G = J / q
    lin, sq = W / tau, hp + hn + B * W
    n0 = 2 * G / (lin + np.sqrt(lin * lin + 4 * sq * G))
    nd = ND / n0
    K = W * G / (Vt * n0)

    def rhs(z, v):
        p, u = v
        n = p + nd
        dp = K * (u * p / mun - (1 - u) * n / mup) / (n + p)
        rate = n0 * p / tau + B * n0**2 * n * p
        rate = rate + C * n0**3 * n * p * (n + p) / 2
        return np.vstack([dp, W * rate / G])

    def ends(a, c):
        return np.array([
            a[1] - hp * n0**2 * a[0] * (a[0] + nd) / G,
            1 - c[1] - hn * n0**2 * c[0] * (c[0] + nd) / G])

    z = np.linspace(0, 1, 81)
    start = np.vstack([np.ones_like(z), 0.3 + 0.6 * z])
    sol = solve_bvp(rhs, ends, z, start, tol=1e-8, max_nodes=20000)
    assert sol.success, sol.message
    p, u = sol.sol(Z)
    assert p.min() > 0
    p = p * n0
    return p[0], p[-1], simpson(p, x=Z), p, u


# ---------- example parameters (rough, round) ----------
W, tau, J0, ND = 100e-4, 5e-6, 100.0, 5e14
NA, Ea, gap = 1e20, 0.15, 0.050
maj_n = 1e19
Nv300, Nc300, g_acc = 2.5e19, 1.7e19, 4.0
mob_e_em, mob_h_em, life_em, W_em = 50.0, 40.0, 1e-9, 1e-4
eps = 9.7 * const.epsilon_0 / 100.0     # F/cm


def anode_holes(T):
    K = Nv300 * (T / 300)**1.5 / g_acc * np.exp(-Ea / (kB_eV * T))
    return 2 * NA / (1 + np.sqrt(1 + 4 * NA / K))


def device(T=300.0, narrowing=gap):
    Vt = kB_eV * T
    scale = (T / 300)**-2
    hp = emitter_coefficient(anode_holes(T), mob_e_em, life_em, W_em,
                             narrowing, Vt)
    hn = emitter_coefficient(maj_n, mob_h_em, life_em, W_em, narrowing, Vt)
    return 800.0 * scale, 100.0 * scale, hp, hn, Vt


dev = device()
mun, mup, hp, hn, Vt = dev
b = mun / mup
D = 2 * Vt * mun * mup / (mun + mup)
p0 = anode_holes(300.0)


# ---------- test: origin and range of the quadratic law ----------
def emitter_minority(nL):
    """Electrons just inside the anode: flat Fermi levels + neutrality."""
    def charge(psi):
        return (nL * np.exp(psi + gap / Vt) - nL * np.exp(-psi) + p0) / p0
    psi = brentq(charge, -60, 60, xtol=1e-13)
    return nL * np.exp(psi + gap / Vt)


def emitter_flux(nL):
    """Finite-difference electron diffusion to an ohmic contact."""
    N = 4000
    dx = W_em / N
    De = mob_e_em * Vt
    nE = emitter_minority(nL)
    ab = np.ones((3, N - 1))
    ab[1] = -2 - dx * dx / (De * life_em)
    load = np.zeros(N - 1)
    load[0] = -nE
    n = solve_banded((1, 1), ab, load)
    return De * (3 * nE - 4 * n[0] + n[1]) / (2 * dx)


assert close(emitter_flux(3e15), hp * 3e15**2, 1e-3)
slope_low = np.log(emitter_flux(3.03e15) / emitter_flux(3e15)) / np.log(1.01)
slope_high = np.log(emitter_flux(1.01e20) / emitter_flux(1e20)) / np.log(1.01)
assert abs(slope_low - 2) < 1e-2 and abs(slope_high - 1) < 2e-2

# ---------- test: exactly one positive pair of edge densities ----------
# Polynomials stand left of numpy scalars, so products stay polynomials.
rng = np.random.default_rng(4)
for _ in range(200):
    w = rng.uniform(0.2, 4)
    c, k = 1 / np.tanh(w), 1 / np.sinh(w)
    a1, a2, g1, g2 = np.exp(rng.normal(0, 1, 4))
    y = np.poly1d([a1, c, -g1]) / k
    quartic = y * y * a2 + y * c - np.poly1d([k, g2])
    assert quartic.order == 4
    found = [r.real for r in quartic.roots
             if abs(r.imag) < 1e-8 * abs(r) and r.real > 0 and y(r.real) > 0]
    assert len(found) == 1
    assert close(edge_pair(c, k, a1, a2, g1, g2)[0], found[0], 1e-7)

# ---------- test: full solution against the two-carrier problem ----------
worst = 0.0
for J in (1.0, 100.0, 1000.0):
    for t in (0.5e-6, 5e-6, 50e-6):
        f = plasma(J, W, t, *dev)
        num = two_carrier(J, W, t, *dev)
        err = np.max(np.abs(profile(Z * W, W, f[3], f[0], f[1]) / num[3] - 1))
        worst = max(worst, err, abs(f[2] / num[2] - 1))
assert worst < 1e-4

# ---------- test: charge balance, slope sum rule, voltage ----------
nL, nR, nav, p_num, u_num = two_carrier(J0, W, tau, *dev)
shares = np.array([W * nav / tau, hp * nL**2, hn * nR**2]) * q / J0
assert abs(shares.sum() - 1) < 1e-5
up = two_carrier(J0 * 1.01, W, tau, *dev)
dn = two_carrier(J0 / 1.01, W, tau, *dev)
mL, mR, mav = [np.log(up[i] / dn[i]) / (2 * np.log(1.01)) for i in range(3)]
assert abs(shares @ np.array([mav, 2 * mL, 2 * mR]) - 1) < 1e-3
grad = np.gradient(p_num, Z * W, edge_order=2)
field = (J0 * u_num / q - mun * Vt * grad) / (mun * p_num)
V_num = simpson(field, x=Z * W)
nL, nR, nav, L = plasma(J0, W, tau, *dev)
n_prof = profile(Z * W, W, L, nL, nR)
V_ohm = simpson(J0 / (q * (mun + mup) * n_prof), x=Z * W)
V_dem = -Vt * (b - 1) / (b + 1) * np.log(nR / nL)
assert close(V_ohm + V_dem, V_num, 1e-3)

# ---------- test: density per unit current falls with current ----------
currents = np.array([1e-2, 1e-1, 1.0, 10.0, 100.0, 1000.0])
runs = [two_carrier(J, W, tau, *dev) for J in currents]
for i in range(3):
    dens = np.array([r[i] for r in runs])
    assert np.all(np.diff(dens / currents) < 0)
    chords = np.diff(np.r_[0, dens]) / np.diff(np.r_[0, currents])
    assert np.all(np.diff(chords) < 0)

# ---------- test: limiting laws ----------
bulk = two_carrier(J0, W, tau, mun, mup, 0.0, 0.0, Vt)
w = W / L
gL, gR = J0 / q * b / (1 + b), J0 / q / (1 + b)
assert close(bulk[2], J0 * tau / (q * W), 1e-5)
assert close(bulk[0], L / D * (gL / np.tanh(w) + gR / np.sinh(w)), 1e-4)
assert close(bulk[1], L / D * (gR / np.tanh(w) + gL / np.sinh(w)), 1e-4)
flat = two_carrier(1e-6, W, 1e3, *dev)
for i in range(3):
    assert close(flat[i], np.sqrt(1e-6 / (q * (hp + hn))), 1e-2)
high = two_carrier(1e7, W, tau, *dev)     # mathematical limit only
assert close(high[0], np.sqrt(1e7 / q * b / (1 + b) / hp), 1e-2)
assert close(high[1], np.sqrt(1e7 / q / (1 + b) / hn), 1e-2)

# in a flat plasma, thickness separates emitter from bulk bimolecular control
flat2 = two_carrier(1e-6, 2 * W, 1e3, *dev)
bi1 = two_carrier(1e-4, W, 1e3, mun, mup, 0.0, 0.0, Vt, B=1e-12)
bi2 = two_carrier(1e-4, 2 * W, 1e3, mun, mup, 0.0, 0.0, Vt, B=1e-12)
ratio_em, ratio_bi = flat2[2] / flat[2], bi2[2] / bi1[2]
assert abs(ratio_em - 1) < 1e-2
assert close(bi1[2], np.sqrt(1e-4 / (q * 1e-12 * W)), 1e-2)
assert close(ratio_bi, np.sqrt(0.5), 1e-2)

# ---------- test: symmetric closed form and its crossover ----------
ms, hs = 200.0, 1e-13
Ds = ms * Vt
Ls = np.sqrt(Ds * tau)
s = Ds / Ls * np.tanh(W / (2 * Ls))
Jstar = 4 * q * s * s / hs
for J in (0.1 * Jstar, Jstar, 30 * Jstar):
    args = (W, tau, ms, ms, hs, hs, Vt)
    mid = two_carrier(J, *args)
    n1 = (-s + np.sqrt(s * s + 2 * hs * J / q)) / (2 * hs)
    assert close(mid[0], n1, 1e-5) and close(mid[1], n1, 1e-5)
    fE = 2 * q * hs * mid[0]**2 / J
    m = np.log(two_carrier(1.01 * J, *args)[2]
               / two_carrier(J / 1.01, *args)[2]) / (2 * np.log(1.01))
    assert close(m, 1 / (1 + fE), 1e-3)
    if J == Jstar:
        assert abs(fE - 0.5) < 1e-4 and abs(m - 2 / 3) < 1e-3


# ---------- worked example ----------
# Densities, slopes and shares here leave out background doping, bimolecular
# and Auger loss. Doping is not negligible near 1 A/cm2, nor is bimolecular
# loss at 1000 A/cm2.
def slope(J, t, wrt):
    e = 1.001
    if wrt == "J":
        r = plasma(J * e, W, t, *dev)[2] / plasma(J / e, W, t, *dev)[2]
    else:
        r = plasma(J, W, t * e, *dev)[2] / plasma(J, W, t / e, *dev)[2]
    return np.log(r) / (2 * np.log(e))


def bulk_share(J):
    return q * W * plasma(J, W, tau, *dev)[2] / (tau * J)


J_half = np.exp(brentq(lambda a: bulk_share(np.exp(a)) - 0.5,
                       np.log(1e-4), np.log(1e3)))
print(f"Drift width {W*1e4:.0f} um, lifetime {tau*1e6:.1f} us, T 300 K")
print(f"Mobilities n, p: {mun:.0f}, {mup:.0f} cm2/Vs; doping {ND:.1e} cm-3")
print(f"Al density {NA:.1e} cm-3, level {Ea:.2f} eV, holes {p0:.3e} cm-3")
print(f"Nv {Nv300:.1e}, Nc {Nc300:.1e} cm-3, acceptor g {g_acc:.0f}")
print(f"Cathode electrons {maj_n:.1e} cm-3, gap narrowing {gap*1e3:.0f} meV")
print(f"Emitter minority mobility n, p: {mob_e_em:.0f}, {mob_h_em:.0f} cm2/Vs")
print(f"Emitter lifetime {life_em*1e9:.1f} ns, width {W_em*1e4:.1f} um")
print(f"hp {hp:.3e}, hn {hn:.3e} cm4/s")
print(f"D {D:.3f} cm2/s, L {L*1e4:.2f} um, W/L {w:.3f}")
print(f"At J = {J0:.0f} A/cm2: gL {gL:.3e}, gR {gR:.3e} cm-2 s-1")
print(f"nL {nL:.3e}, nR {nR:.3e} cm-3")
print(f"Average {nav:.3e}, minimum {n_prof.min():.3e} cm-3")
naive = J0 * tau / (q * W)
print(f"Lifetime-only average {naive:.3e} cm-3, ratio {naive/nav:.2f}")
print(f"Decoupled-edge limits nL {np.sqrt(gL/hp):.3e}, "
      f"nR {np.sqrt(gR/hn):.3e} cm-3")
print(f"Shares bulk, anode, cathode: {shares[0]:.3f}, {shares[1]:.3f}, "
      f"{shares[2]:.3f}")
print(f"Slopes average, nL, nR: {mav:.3f}, {mL:.3f}, {mR:.3f}")
print(f"Plasma voltage: ohmic {V_ohm*1e3:.1f} mV, Dember {V_dem*1e3:.2f} mV")
print(f"Unmodulated ohmic drop {J0*W/(q*mun*ND):.1f} V")
half = plasma(J_half, W, tau, *dev)
print(f"Half-share current (no doping) {J_half:.3f} A/cm2, average {half[2]:.2e} cm-3")
for J in (1.0, 10.0, 100.0, 1000.0):
    print(f"J {J:.0f} A/cm2: average {plasma(J, W, tau, *dev)[2]:.3e} cm-3, "
          f"slope {slope(J, tau, 'J'):.3f}, bulk {bulk_share(J):.3f}")
for t in (0.5e-6, 5e-6, 50e-6):
    print(f"tau {t*1e6:.1f} us: average {plasma(J0, W, t, *dev)[2]:.3e}, "
          f"bulk-only {J0*t/(q*W):.2e} cm-3, "
          f"tau-slope {slope(J0, t, 'tau'):.3f}")
print(f"Symmetric test: J* {Jstar:.3f} A/cm2 (mu {ms:.0f} cm2/Vs, "
      f"h {hs:.0e} cm4/s)")
print(f"Doubling W, flat plasma: emitter {ratio_em:.3f}, bimolecular {ratio_bi:.3f}")
print(f"Emitter-law slope: low {slope_low:.3f}, high {slope_high:.3f}")
print(f"Largest formula-numerics difference {worst:.1e} (relative)")

# ---------- sizes of neglected effects ----------
B_rough, C_rough = 1.5e-12, 7e-31


def change(value):
    return f"{100 * (value / nav - 1):+.1f} %"


print("Change of average density at 100 A/cm2:")
print("  background doping", change(two_carrier(J0, W, tau, *dev, ND=ND)[2]))
print(f"  bimolecular B {B_rough:.1e} cm3/s",
      change(two_carrier(J0, W, tau, *dev, B=B_rough)[2]))
print(f"  Auger C {C_rough:.1e} cm6/s",
      change(two_carrier(J0, W, tau, *dev, C=C_rough)[2]))
print("  mobilities x 0.7",
      change(plasma(J0, W, tau, 0.7 * mun, 0.7 * mup, hp, hn, Vt)[2]))
print("  gap narrowing 70 meV",
      change(plasma(J0, W, tau, *device(300.0, 0.070))[2]))
hot = device(450.0)
print("  450 K, same lifetimes", change(plasma(J0, W, tau, *hot)[2]))


def fermi_half(eta):
    # substitution energy = t^2 removes the square-root endpoint
    return 4 / np.sqrt(np.pi) * quad(
        lambda t: t * t / (1 + np.exp(t * t - eta)), 0, 8)[0]


r = maj_n / Nc300
eta = brentq(lambda e: fermi_half(e) - r, -5, 5)
factor = np.exp(eta) / r
print(f"  cathode degeneracy (hn / {factor:.3f})",
      change(plasma(J0, W, tau, mun, mup, hp, hn / factor, Vt)[2]))
print(f"At 450 K: holes {anode_holes(450.0):.2e} cm-3, hp {hot[2]:.2e} cm4/s")
nE = emitter_minority(nL)
print(f"Anode emitter injection ratio {nE/p0:.4f}")
print(f"Base degeneracy nL/Nc {nL/Nc300:.4f}")
print(f"Plasma field, largest {np.max(np.abs(field)):.1f} V/cm")
E_j = np.sqrt(2 * Vt * q * p0 / eps)
print(f"Base-side junction field bound {E_j/1e6:.3f} MV/cm")
debye = np.sqrt(eps * Vt / (2 * q * n_prof.min()))
print(f"Plasma Debye length {debye*1e7:.1f} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
Drift width 100 um, lifetime 5.0 us, T 300 K
Mobilities n, p: 800, 100 cm2/Vs; doping 5.0e+14 cm-3
Al density 1.0e+20 cm-3, level 0.15 eV, holes 1.365e+18 cm-3
Nv 2.5e+19, Nc 1.7e+19 cm-3, acceptor g 4
Cathode electrons 1.0e+19 cm-3, gap narrowing 50 meV
Emitter minority mobility n, p: 50, 40 cm2/Vs
Emitter lifetime 1.0 ns, width 1.0 um
hp 1.837e-13, hn 2.233e-14 cm4/s
D 4.596 cm2/s, L 47.94 um, W/L 2.086
At J = 100 A/cm2: gL 5.548e+20, gR 6.935e+19 cm-2 s-1
nL 5.284e+16, nR 4.242e+16 cm-3
Average 3.558e+16, minimum 2.956e+16 cm-3
Lifetime-only average 3.121e+17 cm-3, ratio 8.77
Decoupled-edge limits nL 5.496e+16, nR 5.572e+16 cm-3
Shares bulk, anode, cathode: 0.114, 0.822, 0.064
Slopes average, nL, nR: 0.565, 0.521, 0.621
Plasma voltage: ohmic 199.8 mV, Dember 4.42 mV
Unmodulated ohmic drop 15.6 V
Half-share current (no doping) 2.028 A/cm2, average 3.16e+15 cm-3
J 1 A/cm2: average 1.911e+15 cm-3, slope 0.737, bulk 0.612
J 10 A/cm2: average 9.024e+15 cm-3, slope 0.628, bulk 0.289
J 100 A/cm2: average 3.558e+16 cm-3, slope 0.565, bulk 0.114
J 1000 A/cm2: average 1.241e+17 cm-3, slope 0.525, bulk 0.040
tau 0.5 us: average 1.019e+16, bulk-only 3.12e+16 cm-3, tau-slope 0.663
tau 5.0 us: average 3.558e+16, bulk-only 3.12e+17 cm-3, tau-slope 0.347
tau 50.0 us: average 5.234e+16, bulk-only 3.12e+18 cm-3, tau-slope 0.053
Symmetric test: J* 3.773 A/cm2 (mu 200 cm2/Vs, h 1e-13 cm4/s)
Doubling W, flat plasma: emitter 1.000, bimolecular 0.707
Emitter-law slope: low 2.000, high 1.003
Largest formula-numerics difference 1.3e-08 (relative)
Change of average density at 100 A/cm2:
  background doping -0.8 %
  bimolecular B 1.5e-12 cm3/s -7.6 %
  Auger C 7.0e-31 cm6/s -0.1 %
  mobilities x 0.7 -8.2 %
  gap narrowing 70 meV -29.0 %
  450 K, same lifetimes +60.6 %
  cathode degeneracy (hn / 1.229) +3.1 %
At 450 K: holes 4.78e+18 cm-3, hp 3.42e-14 cm4/s
Anode emitter injection ratio 0.0103
Base degeneracy nL/Nc 0.0031
Plasma field, largest 23.8 V/cm
Base-side junction field bound 0.115 MV/cm
Plasma Debye length 15.3 nm
ALL CHECKS PASSED
```
